\textbf{Lecturer.} An aluminium flux qubit, a superconducting loop with one Josephson junction, is biased at half a flux quantum. Let $f_k=(E_{k+1}-E_k)/h$ be the frequency between neighbouring levels, counted from $k=0$. The readings, made for this exercise, are
\begin{equation}
f_0=(16.3\pm 0.1)\ \mathrm{MHz},\quad
f_1=(7.83\pm 0.01)\ \mathrm{GHz},\quad
f_2=(725\pm 3)\ \mathrm{MHz}.
\label{data}
\end{equation}
The errors are independent standard deviations. Infer the parameters of the double well from the first two readings, and keep the third as a test.

\textbf{Student.} Three frequencies do not define a potential. What am I allowed to assume?

\textbf{Lecturer.} Let $\varphi$ be the junction phase minus $\pi$, ranging over the real line, and let $E_C$, $E_L$, $E_J$ be the charging, inductive and Josephson energies. We replace the Josephson term $E_J\cos\varphi$ by its quartic Taylor polynomial:
\begin{equation}
H=-4E_C\,\partial_\varphi^2+\tfrac12E_L\varphi^2+E_J\left(1-\tfrac12\varphi^2+\tfrac1{24}\varphi^4\right).
\end{equation}
This Hamiltonian defines the model, and whatever we infer belongs to the model. For $E_J>E_L$ the minima lie at $\pm\varphi_0$, with $\varphi_0^2=6(1-E_L/E_J)$. Put $x=\varphi/\varphi_0$ and write the energy above the minima as $\epsilon V_0$. Then
\begin{equation}
-\eta^2\psi''+v\psi=\epsilon\psi,\quad v=(x^2-1)^2,\quad
V_0=\frac{E_J\varphi_0^4}{24},\quad \eta^2=\frac{4E_C}{V_0\varphi_0^2}.
\label{schr}
\end{equation}

\textbf{Student.} Three circuit energies went in and two parameters came out. You have lost one.

\textbf{Lecturer.} The spectrum cannot supply it. Any $\varphi_0^2$ between 0 and 6 gives the same level spacings if $E_J=24V_0/\varphi_0^4$, $E_L=E_J(1-\varphi_0^2/6)$ and $E_C=V_0\eta^2\varphi_0^2/4$. Our unknowns are the barrier height $V_0$ and the number $\eta$, which takes the place of $\hbar$. We assume $0<\epsilon<1$, so there are four simple real turning points $x_1<x_2<x_3<x_4$, at $\pm\sqrt{1\pm\sqrt\epsilon}$.

\textbf{Student.} Then I would apply the Bohr--Sommerfeld rule in each well and add a small tunnel splitting.

\textbf{Lecturer.} That presupposes weak tunnelling, which we have not established for the upper pair of levels. Keep all orders instead. With $p^2=\epsilon-v$, equation \eqref{schr} is solved by
\begin{equation}
\psi_{1,2}=P^{-1/2}\exp\left(\pm\frac i\eta\int_{x_2}^xP\,dx\right),\qquad
P^2=p^2+\eta^2P^{1/2}\left(P^{-1/2}\right)'',
\label{wkb}
\end{equation}
where iteration gives $P$ as a series in $\eta^2$ starting with $p$. An integral from a turning point means half the contour integral around it. The loops around one well and around the barrier define the periods $\Pi=\Pi^{(0)}+\eta^2\Pi^{(2)}+\dots$, normalised by
\begin{equation}
\Pi_A^{(0)}=2\int_{x_1}^{x_2}|p|\,dx,\qquad \Pi_B^{(0)}=2\int_{x_2}^{x_3}|p|\,dx.
\end{equation}
By symmetry both wells have the same period. The Voros symbols are
\begin{equation}
A=\exp(i\Pi_A/\eta),\qquad B=\exp(-\Pi_B/\eta).
\end{equation}

\textbf{Student.} Those are formal series. I cannot compare a formal series with a frequency.

\textbf{Lecturer.} We take their Borel sums: divide the $n$th coefficient by $n!$, continue the resulting function analytically, and Laplace transform it along the direction of $\eta$. A Stokes line is a curve from a turning point on which $(i/\eta)\int p\,dx$, taken from that point, is real. For a polynomial potential with simple turning points, the WKB solutions are Borel summable between Stokes lines, provided no such line joins two turning points.

\textbf{Student.} But for real $\eta$ the segment from $x_2$ to $x_3$ is such a line. Your proviso fails at the physical value.

\textbf{Lecturer.} So we give $\eta$ a small phase and label the limits from $\operatorname{Im}\eta>0$ and $\operatorname{Im}\eta<0$ by $+$ and $-$. The Delabaere--Dillinger--Pham theorem relates them: a symbol is multiplied by $1+B$ raised to the intersection number of its loop with the barrier loop. The well loop intersects the barrier loop once, and the barrier loop has zero intersection number with itself. With our orientations,
\begin{equation}
A_-=A_+(1+B),\qquad B_-=B_+=B.
\label{jump}
\end{equation}

\textbf{Student.} Then I get two spectra, depending on the side from which I approach the real axis.

\textbf{Lecturer.} Derive both conditions and compare them. Take $p>0$ in the left well and follow a path slightly below the real $x$ axis. Along it $\psi_1$ decays towards $-\infty$ and grows towards $+\infty$. Start with $\psi_1$ on the left; an eigenvalue is a zero of the coefficient $c$ of $\psi_1$ on the right.

Voros's connection formula applies at each Stokes line, crossed anticlockwise about its turning point $x_j$. If $\psi_1$ dominates there, $\psi_1\to\psi_1+iW_j\psi_2$; if $\psi_2$ dominates, $\psi_2\to\psi_2+iW_j^{-1}\psi_1$. The weights move the normalisation from $x_j$ to $x_2$:
\begin{equation}
W_j=\exp\left(\frac{2i}\eta\int_{x_2}^{x_j}P\,dx\right),\qquad
(W_1,W_2,W_3,W_4)=\left(\frac1A,\,1,\,B,\,\frac BA\right).
\end{equation}
For $\operatorname{Im}\eta<0$ the barrier line leaving $x_2$ bends down across the path. We meet lines from $x_1,x_2$ with $\psi_1$ dominant, then lines from $x_2,x_3,x_4$ with $\psi_2$ dominant. For $\operatorname{Im}\eta>0$ the barrier line leaving $x_3$ bends down instead, and the two groups are $x_1,x_2,x_3$ and $x_3,x_4$. The two outer lines running to $\pm\infty$ leave $c$ unchanged. Weights within a group add, so
\begin{equation}
\begin{aligned}
c_-&=1-\left(\frac1{A_-}+1\right)\left(1+\frac{1+A_-}B\right)=-\frac{(1+A_-)^2+B}{A_-B},\\
c_+&=1-\left(\frac1{A_+}+1+B\right)\frac{1+A_+}B=-\frac{A_+}B\left[\left(1+\frac1{A_+}\right)^2+B\right].
\end{aligned}
\end{equation}

\textbf{Student.} Those are different functions.

\textbf{Lecturer.} They have different arguments. Insert \eqref{jump} in the first numerator:
\begin{equation}
(1+A_-)^2+B=(1+B)\left[(1+A_+)^2+A_+^2B\right].
\end{equation}
Dividing by $-A_-B=-A_+(1+B)B$ gives $c_-=c_+$. The jump of the symbol compensates the change in the Stokes lines, and there is one spectrum.

\textbf{Student.} It is still a complex equation for a real energy.

\textbf{Lecturer.} The series for $\Pi_A$ has real coefficients, so its two lateral sums are complex conjugates. Their mean is real; it is the median sum, which $\Pi_A$ denotes from now on. By \eqref{jump}, $A_\pm=\exp(i\Pi_A/\eta)(1+B)^{\mp1/2}$, and therefore
\begin{equation}
c_\pm=-\frac2B\left[1+\sqrt{1+B}\,\cos\frac{\Pi_A}\eta\right].
\end{equation}
We have dropped no order in $\eta$, so the exact quantisation condition for $0<\epsilon<1$ is
\begin{equation}
\cos\frac{\Pi_A}\eta=-\frac1{\sqrt{1+B}},\qquad\text{or}\qquad
\frac{\Pi_A}\eta=(2n+1)\pi\mp\arctan\sqrt B.
\label{cond}
\end{equation}
The upper sign gives the level $\epsilon_{2n}$ and the lower sign $\epsilon_{2n+1}$, with both periods evaluated at that level. Setting $B=0$ and keeping only $\Pi_A^{(0)}$ returns your Bohr--Sommerfeld rule.

\textbf{Student.} I still cannot fit anything until I can evaluate the periods.

\textbf{Lecturer.} Put $a=x_3$, $b=x_4$ and $m=1-a^2/b^2$. With the complete elliptic integrals $\mathsf K$ and $\mathsf E$ as functions of the parameter,
\begin{equation}
\Pi_A^{(0)}=\frac{4b}3\left[\mathsf E(m)-a^2\mathsf K(m)\right],\qquad
\Pi_B^{(0)}=\frac{8b}3\left[\mathsf E(1-m)-\sqrt\epsilon\,\mathsf K(1-m)\right].
\end{equation}
By \eqref{wkb} the coefficient of $\eta^2$ in $P$ is $\frac12p^{-1/2}(p^{-1/2})''$. Integration by parts turns its loop integral into $-\frac1{24}\partial_\epsilon\oint v''\,dx/p$. Here $v''=12x^2-4$, and $\oint d(xp)=0$ gives $\oint x^2dx/p=[\frac32+2(1-\epsilon)\partial_\epsilon]\oint p\,dx$. Hence, for either loop,
\begin{equation}
\Pi^{(2)}=\left[\tfrac14\partial_\epsilon+\left(\epsilon-\tfrac23\right)\partial_\epsilon^2\right]\Pi^{(0)}.
\end{equation}

\textbf{Student.} That blows up at both ends. With $\nu=\Pi_A^{(0)}/2\pi\eta$ and $\kappa=\Pi_B^{(0)}/2\pi\eta$, I find $\eta\Pi_B^{(2)}\simeq-1/(12\nu)$ at the bottom of the well and $\eta\Pi_A^{(2)}\simeq1/(24\kappa)$ at the top of the barrier. And the Bohr--Sommerfeld ground state has $\nu=\frac12$, which is no large parameter.

\textbf{Lecturer.} Near either extremum \eqref{schr} reduces to Weber's equation. Its connection formula collects the most singular terms of all orders into Stirling's series for
\begin{equation}
\mu(z)=\ln\Gamma\left(z+\tfrac12\right)-z\ln z+z-\tfrac12\ln2\pi\sim-\frac1{24z}+\frac7{2880z^3}-\dots
\end{equation}
They are $2\mu(\nu)$ in $\Pi_B/\eta$ and $\mu(i\kappa)$ in $i\Pi_A/\eta$; your two poles are their first terms. The series is odd, and its Borel sum is $\mu(z)$ for $\operatorname{Re}z>0$. Since $\operatorname{Im}\eta>0$ makes $\operatorname{Re}(i\kappa)>0$, the $+$ sum is $\mu(i\kappa)$ and the $-$ sum is $-\mu(-i\kappa)$. The reflection formula of the gamma function gives their difference,
\begin{equation}
-\mu(-i\kappa)-\mu(i\kappa)=\ln\left[1+\exp(-2\pi\kappa)\right].
\end{equation}
This reproduces $\ln(A_-/A_+)$ from \eqref{jump}, sign included, with $B$ at leading order. The mean of the two sums is $i\operatorname{Im}\mu(i\kappa)$. We add these resummed terms and subtract the poles already counted:
\begin{equation}
\begin{aligned}
\frac{\Pi_A}\eta&\approx\frac{\Pi_A^{(0)}}\eta+\eta\Pi_A^{(2)}+\operatorname{Im}\mu(i\kappa)-\frac1{24\kappa},\\
\frac{\Pi_B}\eta&\approx\frac{\Pi_B^{(0)}}\eta+\eta\Pi_B^{(2)}+2\mu(\nu)+\frac1{12\nu}.
\end{aligned}
\label{approx}
\end{equation}
These are the approximations we insert in \eqref{cond}.

\textbf{Student.} That gives the gaps $\Delta_k(\eta)=\epsilon_{k+1}-\epsilon_k$, but each frequency also contains the unknown $V_0$.

\textbf{Lecturer.} It cancels in a ratio. From $hf_k=V_0\Delta_k$,
\begin{equation}
\frac{\Delta_0(\eta)}{\Delta_1(\eta)}=\frac{f_0}{f_1},\qquad \frac{V_0}h=\frac{f_1}{\Delta_1(\eta)}.
\end{equation}
Solving the first equation between $\eta=0.15$ and $0.17$ gives $\eta=0.15995$, and the second then gives $V_0/h=15.299$ GHz. The four levels are
\begin{equation}
\epsilon_0=0.30511,\quad \epsilon_1=0.30618,\quad \epsilon_2=0.8180,\quad \epsilon_3=0.8653.
\end{equation}
All lie below the barrier top, as assumed. At the upper two, $B=0.0824$ and $0.162$, so at $\epsilon_3$ the jump changes $A$ by more than a tenth.

\textbf{Student.} The lowest splitting depends exponentially on $1/\eta$. Surely that sensitivity ruins the error bars.

\textbf{Lecturer.} In the inverse direction it shrinks them. Define the slopes $s_k=d\ln\Delta_k/d\ln\eta$ and let $u_k=\delta f_k/f_k$ be a relative change in a reading. To first order,
\begin{equation}
u_k=\delta\ln V_0+s_k\,\delta\ln\eta.
\label{lin}
\end{equation}
Differentiating the roots of \eqref{cond} numerically gives $s_0=8.67$, $s_1=0.497$ and $s_2=6.07$. Since $D=s_0-s_1=8.17$ is not zero, the solution is locally unique, and the equations for $k=0,1$ invert to
\begin{equation}
\delta\ln\eta=\frac{u_0-u_1}D,\qquad \delta\ln V_0=\frac{s_0u_1-s_1u_0}D.
\label{inv}
\end{equation}
Let $r_k$ be the relative standard deviations in \eqref{data}. Squaring and averaging, with $\langle u_0u_1\rangle=0$, gives
\begin{equation}
\frac{\sigma_\eta}\eta=\frac{\sqrt{r_0^2+r_1^2}}D,\qquad
\frac{\sigma_{V_0}}{V_0}=\frac{\sqrt{s_1^2r_0^2+s_0^2r_1^2}}D,\qquad
\langle\delta\ln\eta\;\delta\ln V_0\rangle=-\frac{s_1r_0^2+s_0r_1^2}{D^2}.
\end{equation}
With $r_0=0.61\%$ and $r_1=0.13\%$, the relative error of $\eta$ is $0.077\%$, smaller than either. The result is
\begin{equation}
\eta=0.15995\pm 0.00012,\qquad \frac{V_0}h=(15.299\pm 0.022)\ \mathrm{GHz},
\end{equation}
with correlation coefficient $-0.46$. Because $r_0>r_1$ but $s_0r_1>s_1r_0$, most of the variance of $\eta$ comes from $f_0$ and most of that of $V_0$ from $f_1$.

\textbf{Student.} Those bars leave out the error of \eqref{approx}. You could be fitting your own truncation.

\textbf{Lecturer.} Then diagonalise \eqref{schr} at the fitted parameters, without any WKB input. A basis of 41 sinc functions, centred on a symmetric grid of spacing 0.11 in $x$, gives $f_0=16.28$ MHz and $f_1=7.828$ GHz. Carried through \eqref{inv}, the differences from the readings move $\eta$ by 0.12 and $V_0$ by 0.14 of a standard deviation. Both shifts lie within the error bars.

\textbf{Student.} Still, you fitted two numbers with two parameters. Nothing so far tests the arctangent.

\textbf{Lecturer.} The third reading does. The fit predicts $f_2=V_0\Delta_2/h=724.3$ MHz. Inserting \eqref{inv} in \eqref{lin} for $k=2$ gives the relative error of this prediction,
\begin{equation}
u_2=t\,u_0+(1-t)\,u_1,\qquad t=\frac{s_2-s_1}D=0.681.
\end{equation}
Its standard deviation is therefore $f_2\sqrt{t^2r_0^2+(1-t)^2r_1^2}=3.0$ MHz. Adding the error of the reading in quadrature gives 4.3 MHz, and the prediction agrees with the measured 725 MHz within that amount.

Now replace $\arctan\sqrt B$ by $\sqrt B$ at the same parameters, still evaluating both periods at each level. The result is $f_2=758$ MHz, which misses the reading by 7.8 of those combined standard deviations. The third reading thus agrees with the full condition \eqref{cond} and rejects this replacement.